\section{Nuclear motion and a derivative}

The nucleus of an atom at rest recoils against its electrons. Its kinetic energy depends on the total electronic momentum, and therefore on correlations between the momenta of different electrons. Two isotopes differ in nuclear mass, so this correlation energy contributes to the isotope shifts of atoms with two or more electrons. An atomic-structure program that delivers energies, but no expectation values, can still supply the contribution: one adds the momentum correlation to the Hamiltonian with a small strength $\lambda$ and differentiates the energy numerically. The accuracy then depends on the choice of $\lambda$.

Atomic units are used, with the electron mass equal to one. The nucleus is a point of charge $Z$ and mass $M$, and the electrons are nonrelativistic. Let $\mathbf p_i$ be the momentum conjugate to the displacement of electron $i$ from the nucleus. In the frame of zero total momentum the nucleus has momentum $-\sum_i\mathbf p_i$. The kinetic energy is
\begin{align}
T&=\frac12\sum_i p_i^2+\frac1{2M}\Bigl(\sum_i\mathbf p_i\Bigr)^2\nonumber\\
&=\frac1{2\mu}\sum_i p_i^2+\frac1M\sum_{i<j}\mathbf p_i\cdot\mathbf p_j,
\qquad \mu=\frac M{M+1}.
\end{align}
The square supplies $p_i^2/(2M)$ for each electron, and $1+1/M=1/\mu$. Each pair occurs twice in the square, which cancels the factor $1/2$.

Now set $\mathbf r_i=\boldsymbol\rho_i/\mu$, so that $\mathbf p_i=\mu\boldsymbol\pi_i$. The Coulomb energy $V$ is inversely proportional to length and becomes $\mu V(\boldsymbol\rho)$. Hence
\begin{equation}
H_M=\mu\Bigl[\sum_i\frac{\pi_i^2}2+V(\boldsymbol\rho)
+\frac\mu M\sum_{i<j}\boldsymbol\pi_i\cdot\boldsymbol\pi_j\Bigr].
\end{equation}
The bracket is the Hamiltonian for a fixed nucleus plus a perturbation. Define
\begin{equation}
H(\lambda)=H_0+\lambda W,\qquad W=\sum_{i<j}\mathbf p_i\cdot\mathbf p_j,
\label{eq:field}
\end{equation}
with eigenvalue $E(\lambda)=e_0+e_1\lambda+e_2\lambda^2+\cdots$ for an isolated level. Then
\begin{equation}
E_M=\mu E(\mu/M).
\label{eq:scaling}
\end{equation}
The part $\mu E(0)$ contains the reduced-mass, or normal, shift. The remainder, $\mu[E(\mu/M)-E(0)]$, is the specific part. Its leading term is $\mu^2K/M$, where $K=e_1$ is the specific mass shift constant.

The physical strength is $\mu/M=1/(M+1)$. The numerical strength need not equal it, because $K$ is a derivative at $\lambda=0$. One may choose the $\lambda$ that gives the most accurate derivative.

\section{The field inside the dipole integrals}

Write an orbital as $P_a(r)Y_{l_am_a}/r$, with real $P_a$. The Coulomb interaction has the multipole expansion
\begin{equation}
\frac1{r_{12}}=\sum_k\frac{r_<^k}{r_>^{k+1}}
\sum_q(-1)^q C^k_q(1)C^k_{-q}(2),
\label{eq:coulomb}
\end{equation}
where $C^k_q=\sqrt{4\pi/(2k+1)}\,Y_{kq}$. Its radial integrals are
\begin{equation}
R^k(ab,cd)=\int_0^\infty\!\!\int_0^\infty
P_a(r)P_c(r)\frac{r_<^k}{r_>^{k+1}}P_b(r')P_d(r')\,dr\,dr'.
\end{equation}
Electron 1 passes from $c$ to $a$, and electron 2 from $d$ to $b$.

The gradient must be put into the same form. Let $\nabla_\Omega$ be the angular gradient on the unit sphere, so that $\nabla=\hat{\mathbf r}\,\partial_r+\nabla_\Omega/r$. The squared angular momentum is $L^2=-\nabla_\Omega^2$, and the product rule gives
\begin{equation}
L^2(\hat r_qY)=\hat r_qL^2Y+(L^2\hat r_q)Y
-2(\nabla_\Omega\hat r_q)\cdot(\nabla_\Omega Y).
\end{equation}
Here $L^2\hat r_q=2\hat r_q$, because $\hat r_q=C^1_q$ has $l=1$. Also $\nabla_\Omega\hat r_q$ is the tangential part of the unit vector along $q$, while $\nabla_\Omega Y$ is itself tangential. The last scalar product is therefore $(\nabla_\Omega Y)_q$, and
\begin{equation}
(\nabla_\Omega Y)_q=\hat r_qY-\tfrac12[L^2,\hat r_q]Y.
\end{equation}
Between $l_c$ and $l_a$ this equals the matrix element of $C^1_q$ times
\begin{equation}
\kappa=1-\tfrac12[l_a(l_a+1)-l_c(l_c+1)].
\end{equation}
Thus $\kappa=-l_c$ for $l_a=l_c+1$, and $\kappa=l_c+1$ for $l_a=l_c-1$. Other values of $l_a$ are excluded by $C^1_q$.

For the radial function $P_c/r$,
\begin{equation}
r\left(\frac d{dr}+\frac\kappa r\right)\frac{P_c}r
=P_c'+\frac{\kappa-1}rP_c .
\end{equation}
The full matrix element is therefore
\begin{equation}
\langle a|\nabla_q|c\rangle
=\langle l_am_a|C^1_q|l_cm_c\rangle D_{ac},
\end{equation}
with
\begin{equation}
D_{ac}=\begin{cases}
\displaystyle\int_0^\infty P_a\Bigl(P_c'-\frac{l_c+1}rP_c\Bigr)dr,
&l_a=l_c+1,\\[2ex]
\displaystyle\int_0^\infty P_a\Bigl(P_c'+\frac{l_c}rP_c\Bigr)dr,
&l_a=l_c-1.
\end{cases}
\label{eq:D}
\end{equation}

Since $\mathbf p=-i\nabla$,
\begin{equation}
\mathbf p_1\cdot\mathbf p_2=-\nabla_1\cdot\nabla_2
=-\sum_q(-1)^q\nabla_{1q}\nabla_{2,-q}.
\end{equation}
The angular operator is the $k=1$ operator in Eq.~\eqref{eq:coulomb}. The field is therefore introduced by
\begin{equation}
R^1(ab,cd)\longrightarrow R^1(ab,cd)-\lambda D_{ac}D_{bd}.
\label{eq:replace}
\end{equation}
The angular coefficient of each integral stays as it was, whatever the coupling scheme, since coupling forms the same linear combinations of both terms. Integrals that are equal only by the Coulomb symmetry must be kept apart.

The permutation symmetry does change. Integration by parts in Eq.~\eqref{eq:D} gives $D_{ca}=-D_{ac}$. The Coulomb integral is unchanged when $a$ and $c$ alone are interchanged, but the added term reverses sign. It is unchanged when $a\leftrightarrow c$ and $b\leftrightarrow d$ are made together, or when the two electrons are relabelled. Storage that relies on the larger Coulomb symmetry must be modified, and so must angular coefficients that were merged through it.

The replacement was tested for helium at $\lambda=0.3$ against diagonalization in a two-electron product space, with Gaussian integrals and Cartesian gradients. The compared energies differ by at most $3.5\times10^{-12}\,E_{\rm h}$.

\section{Sign and size in one configuration}

Consider $1s2p$ in helium. The spatial states are $(|s\,p_z\rangle\pm|p_z\,s\rangle)/\sqrt2$, with plus for the singlet and minus for the triplet. The direct term vanishes because $\langle s|\mathbf p|s\rangle=0$ by parity. The exchange term gives
\begin{equation}
K=\pm\langle s|\mathbf p|p_z\rangle\cdot\langle p_z|\mathbf p|s\rangle
=\pm\frac{D_{sp}^2}3,
\end{equation}
because the angular integral of $\cos\theta$ between $s$ and $p_z$ is $1/\sqrt3$. The momenta tend to be parallel in the singlet and opposed in the triplet. Opposed momenta reduce the recoil of the nucleus and lower the energy.

For an estimate, let the $1s$ orbital see charge 2 and the $2p$ orbital charge 1:
\begin{equation}
P_{1s}=4\sqrt2\,re^{-2r},\qquad
P_{2p}=\frac{r^2e^{-r/2}}{2\sqrt6}.
\end{equation}
Then $P_{2p}'+P_{2p}/r=(3r-r^2/2)e^{-r/2}/(2\sqrt6)$, and
\begin{equation}
D_{sp}=\frac2{\sqrt3}\left[\frac{6}{(5/2)^3}-\frac{3}{(5/2)^4}\right]
=0.3547.
\end{equation}
This gives $|K|=0.3547^2/3=0.0419$ atomic units. The model fixes the signs, but it gives both terms the same magnitude. Correlation and orbital changes remove that equality.

\section{What is being differentiated}

In a fixed basis, complete diagonalization makes the energy stationary with respect to the coefficients. For a normalized eigenvector $\Psi$,
\begin{equation}
\frac{dE}{d\lambda}=\langle\Psi|W|\Psi\rangle
+E\frac{d}{d\lambda}\langle\Psi|\Psi\rangle
=\langle\Psi|W|\Psi\rangle .
\end{equation}
This is the Hellmann--Feynman theorem. It applies to the approximate state in the chosen basis as well. If an approximation does not make its energy stationary, the response of its parameters can add another term. The finite field then gives the energy derivative of that method, which need not equal its expectation value of $W$.

For the nonlinear coefficients, keep $\psi_0$ normalized but not $\Psi$, and expand $\Psi=\psi_0+\lambda\psi_1+\cdots$, with $\langle\psi_0|\psi_n\rangle=0$ for $n>0$. The terms of order $\lambda^n$ in the eigenvalue equation are
\begin{equation}
(e_0-H_0)\psi_n=W\psi_{n-1}-\sum_{k=1}^n e_k\psi_{n-k}.
\end{equation}
Projection on $\psi_0$ gives $e_n=\langle\psi_0|W|\psi_{n-1}\rangle$. Projection on the other eigenstates gives $\psi_n$, so the coefficients follow recursively. In particular,
\begin{equation}
e_2=\sum_{m\ne0}\frac{|\langle m|W|0\rangle|^2}{e_0-E_m}\le0
\end{equation}
for the lowest state of its symmetry. Small energy denominators can produce strong nonlinearity, unless the coupling of the levels by $W$ is correspondingly weak.

\section{Truncation error and step size}

The forward difference follows from the power series:
\begin{equation}
F(\lambda)=\frac{E(\lambda)-E(0)}\lambda
=e_1+e_2\lambda+O(\lambda^2).
\end{equation}
Opposite fields remove the even coefficients:
\begin{equation}
C(\lambda)=\frac{E(\lambda)-E(-\lambda)}{2\lambda}
=e_1+e_3\lambda^2+e_5\lambda^4+\cdots .
\label{eq:central}
\end{equation}
The combination $[4C(\lambda)-C(2\lambda)]/3$ also removes $e_3$. Written in energies, it is
\begin{equation}
Q(\lambda)=\frac{8[E(\lambda)-E(-\lambda)]-[E(2\lambda)-E(-2\lambda)]}{12\lambda}.
\end{equation}
An odd coefficient $e_n$ enters with the factor $(8-2^n)/6$, so
\begin{equation}
Q(\lambda)=e_1-4e_5\lambda^4-20e_7\lambda^6+\cdots .
\end{equation}

Suppose that each energy has an error no larger than $\varepsilon$. The worst errors in the three quotients are $2\varepsilon/\lambda$, $\varepsilon/\lambda$ and $3\varepsilon/(2\lambda)$ for $\lambda>0$. The last follows from $(8+8+1+1)/12=3/2$. Adding the leading truncation errors gives
\begin{align}
B_F&=|e_2|\lambda+\frac{2\varepsilon}\lambda,\\
B_C&=|e_3|\lambda^2+\frac\varepsilon\lambda,\\
B_Q&=4|e_5|\lambda^4+\frac{3\varepsilon}{2\lambda}.
\end{align}
Setting each derivative to zero yields
\begin{equation}
\lambda_F=\sqrt{\frac{2\varepsilon}{|e_2|}},\quad
\lambda_C=\left(\frac\varepsilon{2|e_3|}\right)^{1/3},\quad
\lambda_Q=\left(\frac{3\varepsilon}{32|e_5|}\right)^{1/5}.
\label{eq:optimum}
\end{equation}
At these points the estimates are $4\varepsilon/\lambda_F$, $3\varepsilon/(2\lambda_C)$ and $15\varepsilon/(8\lambda_Q)$. They are leading-order bounds, not predictions of the actual error. They require nonzero coefficients and negligible higher terms.

When $e_3$ is unknown, two central differences estimate it:
\begin{equation}
e_3\approx\frac{C(2\lambda)-C(\lambda)}{3\lambda^2}.
\end{equation}
The step must be large enough for the numerator to exceed the noise, and small enough for the next term to be minor. The last energy change in an iteration is not by itself a bound $\varepsilon$. If successive changes shrink by a constant factor $q<1$, summing the remaining changes gives $q/(1-q)$ times the last one. For $q$ near one this is much larger than the last change.

Rounding noise also needs care. Near $\lambda=0$, the energies lie almost symmetrically about $e_0$. More precisely, $E(\lambda)+E(-\lambda)=2e_0+2e_2\lambda^2+\cdots$. With rounding interval $h$, the rounded values are multiples of $h$, so the two rounding errors have a sum equal to $-2e_0-2e_2\lambda^2$ modulo $h$. For steps with $2|e_2|\lambda^2\ll h$ this sum is nearly fixed modulo $h$. The errors are then dependent, and a formula for independent random errors is not justified. For larger steps the sum varies with $\lambda$, and this argument does not apply. The bound $\varepsilon/\lambda$, with $\varepsilon=h/2$, needs no independence.

\section{Helium: derivatives and noise}

The numerical example uses configuration interaction for the lowest $1s2p$ triplet and singlet. The radial basis has 12 Laguerre functions for each $l$, with exponent $1.0\,a_0^{-1}$. The channels $sp$, $pd$ and $df$ are included, so $l\le3$. For this basis $K=-0.06452$ in the triplet and $0.04595$ in the singlet.

The dependence on the basis is separate from the error of differentiation. For the triplet, $l\le1,2,3,4$ gives
\begin{equation}
K=-0.07516,\ -0.06424,\ -0.06452,\ -0.06455.
\end{equation}
The $pd$ channel changes $K$ by about 15\% of its first value, although it changes the energy by only $0.00074\,E_{\rm h}$. Extending $l$ from 3 to 4 changes $K$ by $3.1\times10^{-5}$ in the triplet and $2.4\times10^{-5}$ in the singlet. Increasing the radial set from 10 to 12 functions changes them by $6\times10^{-6}$ and $1.1\times10^{-5}$ in magnitude. These changes do not bound the remaining basis error. In the singlet, the change from $l\le3$ to $l\le4$ is larger than that from $l\le2$ to $l\le3$ and has the opposite sign, so convergence in $l$ is not shown there.

The triplet coefficients are $e_2=-0.2047$, $e_3=-0.1976$ and $e_5=-0.2080$. The table gives the absolute error $C(\lambda)-e_1$ in atomic units, with $e_1$ taken in the same basis. The last column uses energies rounded to eight decimals.
\begin{center}
\begin{tabular}{ccc}
$\lambda$ & double precision & rounded\\
$10^{-1}$ & $-2.00\times10^{-3}$ & $-2.00\times10^{-3}$\\
$10^{-2}$ & $-1.98\times10^{-5}$ & $-1.99\times10^{-5}$\\
$10^{-3}$ & $-1.98\times10^{-7}$ & $-2.86\times10^{-6}$\\
$10^{-4}$ & $-1.96\times10^{-9}$ & $2.21\times10^{-5}$\\
$10^{-5}$ & $-3.9\times10^{-11}$ & $2.21\times10^{-5}$\\
$10^{-6}$ & $2.7\times10^{-9}$ & $-4.78\times10^{-4}$
\end{tabular}
\end{center}
From $10^{-1}$ to $10^{-4}$, the double-precision error follows the quadratic law of Eq.~\eqref{eq:central}. At $10^{-2}$, for example, $e_3\lambda^2=-1.98\times10^{-5}$. At $10^{-6}$ the truncation error would be near $-2\times10^{-13}$, so the observed error is numerical noise.

The equal rounded errors at $10^{-4}$ and $10^{-5}$ are an effect of discreteness. The rounded energy differences are $-1290$ and $-129$ units of $10^{-8}\,E_{\rm h}$, and both quotients are $-0.0645$. At $10^{-6}$ the difference is $-13$ units and the quotient is $-0.065$. Agreement between two small steps is therefore no proof of accuracy.

For eight decimals, $\varepsilon=5\times10^{-9}\,E_{\rm h}$. The optimum central step is
\begin{equation}
\lambda_C=\left(\frac{5\times10^{-9}}{2\times0.1976}\right)^{1/3}
=0.00233,
\end{equation}
and its estimated error bound is $1.5\varepsilon/\lambda_C=3.2\times10^{-6}$. The observed error is $-2.1\times10^{-6}$. The forward rule has its optimum at $0.000221$, with bound $9.05\times10^{-5}$ and observed error $-4.8\times10^{-5}$. For the five-point rule the values are $0.0186$, $5.0\times10^{-7}$ and $-5.0\times10^{-8}$. In this example, removing truncation terms permits a larger step, and the larger step suppresses the noise.

In 40 sampled steps between $10^{-4}$ and $1.2\times10^{-4}$, the largest rounding error reached 0.65 of $\varepsilon/\lambda$. The worst-case scale is thus relevant here, although it was not attained.

\section{Limits set by the spectrum}

The field has a kinetic limit. For $N$ electrons, each Cartesian component of the kinetic energy is half a quadratic form with ones on the diagonal and $\lambda$ elsewhere. Equal momenta give the eigenvalue $1+(N-1)\lambda$; momenta whose sum is zero give $1-\lambda$. Positivity requires
\begin{equation}
-\frac1{N-1}<\lambda<1 .
\end{equation}
Beyond either endpoint, wave packets can be built with negative kinetic energy. Shrinking all their lengths by a factor $s$ multiplies the kinetic energy by $s^{-2}$ and the Coulomb energy by $s^{-1}$. The total then has no lower bound as $s\to0$. A finite basis may hide this failure.

Near-degeneracy can impose a much smaller limit. Take two levels with gap $\Delta>0$, slope difference $d$ and coupling $\lambda v$:
\begin{equation}
H_2=\begin{pmatrix}0&\lambda v\\ \lambda v&\Delta+\lambda d\end{pmatrix}.
\end{equation}
With $g=\Delta+\lambda d$, the lower eigenvalue is
\begin{align}
E_-&=\tfrac12\left[g-\sqrt{g^2+4\lambda^2v^2}\right]\nonumber\\
&=-\frac{v^2}{\Delta}\lambda^2+\frac{v^2d}{\Delta^2}\lambda^3+O(\lambda^4).
\end{align}
The second line uses $-\lambda^2v^2/g$ and $1/g=1/\Delta-\lambda d/\Delta^2+\cdots$. The square root vanishes at $g=\pm2i\lambda v$, which for $v\ne0$ gives the convergence radius
\begin{equation}
\lambda_r=\frac\Delta{\sqrt{d^2+4v^2}} .
\end{equation}

For $\Delta=0.001\,E_{\rm h}$, $d=0.02$ and $v=0.01$, $\lambda_r=0.0354$. At $0.05\lambda_r$, the central-difference error is 1.0003 times $e_3\lambda^2$. At $4\lambda_r$ it is 0.19 times that estimate. In this model the optimum in Eq.~\eqref{eq:optimum} is therefore usable when it lies well inside $\lambda_r$. If it does not, the leading-order estimate behind it can fail. More accurate energies move the optimum to smaller steps. A level should also be followed by its wave function, since energy ordering can change at a crossing.

\section{From the constant to the isotope shift}

For helium-3 and helium-4 the nuclear masses are $5495.885$ and $7294.300$ electron masses. The difference of the leading mass factors is
\begin{align}
\frac{\mu_3^2}{M_3}-\frac{\mu_4^2}{M_4}
&=\frac{M_3}{(M_3+1)^2}-\frac{M_4}{(M_4+1)^2}\nonumber\\
&=1.81888\times10^{-4}-1.37056\times10^{-4}\nonumber\\
&=4.4832\times10^{-5}.
\end{align}
Multiplication by $K=-0.06452$ gives a triplet shift of $-2.893\times10^{-6}\,E_{\rm h}$, or $-19.03$ GHz. The terms beyond first order in $\lambda$ add $-0.019$ GHz, for a total of $-19.05$ GHz in this basis. The singlet total is $13.54$ GHz, including $-0.016$ GHz beyond first order. These are level shifts, helium-3 minus helium-4; a transition requires the difference between its two levels.

With the hartree converted to GHz and the electron mass to atomic mass units u, the constants are $-232.9$ GHz u for the triplet and $165.9$ GHz u for the singlet. The triplet change in $K$ from $l\le3$ to $l\le4$ is about 0.05\%, or 0.009 GHz in the isotope shift. This is comparable with the nonlinear contribution. A better derivative would not remove the basis error, of which this single change is no bound, nor would it supply the normal mass shift, the finite nuclear size or relativistic recoil.

\section*{Output of the numerical check}
The program is published apart. Its output:
\begin{verbatim}
Laguerre basis: 12 functions per l, l up to 3, exponent 1.0 1/bohr
largest difference from product-space energies: 3.5e-12 Eh
one-configuration: D = 0.354724 au, |K| = 0.041943 au
triplet l up to 1: E = -2.13237081 Eh, K = -0.07516160 au
triplet l up to 2: E = -2.13311377 Eh, K = -0.06423871 au
triplet l up to 3: E = -2.13315416 Eh, K = -0.06452214 au
triplet l up to 4: E = -2.13315977 Eh, K = -0.06455307 au
triplet 10 radial functions: E = -2.13315254 Eh, K = -0.06451602 au
triplet e2, e3, e5, e7 = -0.204745, -0.197644, -0.207979, 0.116184 au
singlet l up to 1: E = -2.12259571 Eh, K = 0.03272050 au
singlet l up to 2: E = -2.12368774 Eh, K = 0.04597089 au
singlet l up to 3: E = -2.12379253 Eh, K = 0.04595341 au
singlet l up to 4: E = -2.12381608 Eh, K = 0.04597743 au
singlet 10 radial functions: E = -2.12378956 Eh, K = 0.04594229 au
singlet e2, e3, e5, e7 = -0.168056, 0.167452, 0.327458, 0.278656 au
triplet central K at lambda 0.001: -0.064522341 au
triplet central errors: double energies; energies rounded to 8 places
lambda 1e-01: -1.997e-03 au; -1.997e-03 au
lambda 3e-02: -1.780e-04 au; -1.782e-04 au
lambda 1e-02: -1.977e-05 au; -1.986e-05 au
lambda 1e-03: -1.976e-07 au; -2.856e-06 au
lambda 1e-04: -1.962e-09 au; 2.214e-05 au
lambda 1e-05: -3.895e-11 au; 2.214e-05 au
lambda 1e-06: 2.670e-09 au; -4.779e-04 au
largest rounding error / bound in 40 samples: 0.652
rounding bound epsilon = 5.0e-09 Eh
forward: best lambda 0.000221, bound 9.050e-05 au, error -4.784e-05 au
central: best lambda 0.002330, bound 3.219e-06 au, error -2.057e-06 au
five-point: best lambda 0.018646, bound 5.028e-07 au, error -5.024e-08 au
two-level gap 0.001 Eh, slope 0.02 au, coupling 0.01 au, radius 0.035355
two-level lambda/radius 0.05: error 6.252e-06 au, error/cubic law 1.0003
two-level lambda/radius 4.00: error 7.539e-03 au, error/cubic law 0.1885
nuclear masses He-3, He-4: 5495.885280, 7294.299542 m_e
triplet K = -232.8915 GHz u
triplet He-3 minus He-4 specific shift: -19.05218 GHz; beyond linear: -0.019272 GHz
singlet K = 165.8680 GHz u
singlet He-3 minus He-4 specific shift: 13.53964 GHz; beyond linear: -0.015811 GHz
all good
\end{verbatim}

Numbers in the example were calculated in double precision.
